\textbf{Student.} I want the density, the forces and the stress from the irreducible wave vectors. Each of them carries a weight that counts its equivalent partners. Why is the weighted sum not already the answer?

\textbf{Lecturer.} Because a partner contributes a rotated and shifted copy, while the weight counts it as an identical copy. The repair needs conventions first. The crystal has cell volume $\Omega$ and ions at $\boldsymbol\tau_I$. A space-group operation $g=\{R|\mathbf t\}$, with $R$ an orthogonal Cartesian matrix, sends ion $I$ to an ion $g(I)$ of the same species:
\begin{equation}\label{op}
g\mathbf r=R\mathbf r+\mathbf t,\qquad R\boldsymbol\tau_I+\mathbf t=\boldsymbol\tau_{g(I)}+\mathbf L_{gI},
\end{equation}
where $\mathbf L_{gI}$ is a lattice vector. Operations that differ by a lattice translation count as one, so they form a finite group of order $N_g$. Each $R$ maps the lattice, and hence the reciprocal lattice, onto itself. Periodic functions are expanded as $n(\mathbf r)=\sum_{\mathbf G}n(\mathbf G)e^{i\mathbf G\cdot\mathbf r}$.

\textbf{Student.} And what do you assume about the electrons?

\textbf{Lecturer.} Five things. First, they are spin-degenerate Kohn--Sham electrons with norm-conserving pseudopotentials and no spin--orbit coupling. The basis at $\mathbf k$ consists of the plane waves $\mathbf q=\mathbf k+\mathbf G$ inside the sphere $\hbar^2q^2/2m_e<E_c$, and
\begin{equation}\label{ham}
\begin{aligned}
H_{\mathbf k}(\mathbf q,\mathbf q')&=\frac{\hbar^2q^2}{2m_e}\delta_{\mathbf q\mathbf q'}+V(\mathbf q-\mathbf q')+\sum_IW_I(\mathbf q,\mathbf q'),\\
W_I(\mathbf q,\mathbf q')&=\frac1\Omega\,w_I(\mathbf q,\mathbf q')\,e^{-i(\mathbf q-\mathbf q')\cdot\boldsymbol\tau_I}.
\end{aligned}
\end{equation}
The nonlocal form factor $w_I$ is fixed by the species and is spherical: $w_I(R\mathbf q,R\mathbf q')=w_I(\mathbf q,\mathbf q')$.

Second, the local potential is invariant, $V(g\mathbf r)=V(\mathbf r)$. Third, the occupation is one function $f$ of the eigenvalue at all $\mathbf k$. Fourth, the zone is sampled by $N_k$ points of equal weight, and each $R$ maps this mesh onto itself modulo reciprocal lattice vectors. Fifth, the rest of the energy, $E_{\mathrm{rest}}$, made of the local-pseudopotential, Hartree, exchange--correlation and Ewald terms, depends on the electrons through the density and is unchanged when density, ions and cell are moved rigidly together.

\textbf{Student.} The second premise smuggles in the conclusion. The potential is built from the density whose symmetry you want to prove.

\textbf{Lecturer.} It is the hypothesis of an induction over the self-consistency cycle. We start from an invariant density and shall show that the output density is invariant again. A solution of lower symmetry lies outside the premise and needs its own, smaller group.

Now see what $g$ does to Fourier components. For any periodic $\phi$,
\begin{equation}
\phi(g\mathbf r)=\sum_{\mathbf G'}\phi(\mathbf G')\,e^{i\mathbf G'\cdot\mathbf t}\,e^{i(R^{-1}\mathbf G')\cdot\mathbf r},
\end{equation}
because $R$ is orthogonal. Put $\mathbf G'=R\mathbf G$ and call the moved function $T_g\phi$. Its coefficients are
\begin{equation}\label{four}
(T_g\phi)(\mathbf G)=e^{iR\mathbf G\cdot\mathbf t}\,\phi(R\mathbf G).
\end{equation}
Adding a lattice vector to $\mathbf t$ leaves this unchanged. The invariance $T_gV=V$ therefore reads $V(R\mathbf G)=e^{-iR\mathbf G\cdot\mathbf t}V(\mathbf G)$.

The nonlocal term acquires the same phase. With $\mathbf G=\mathbf q-\mathbf q'$, Eq.~\eqref{op} gives $R\mathbf G\cdot\boldsymbol\tau_{g(I)}=\mathbf G\cdot\boldsymbol\tau_I+R\mathbf G\cdot\mathbf t$ up to a multiple of $2\pi$, so
\begin{equation}\label{wcov}
W_{g(I)}(R\mathbf q,R\mathbf q')=e^{-iR(\mathbf q-\mathbf q')\cdot\mathbf t}\,W_I(\mathbf q,\mathbf q').
\end{equation}
The kinetic term is diagonal and depends on the length of $\mathbf q$. The cutoff sphere makes $\mathbf q\to R\mathbf q$ a one-to-one map from the basis at $\mathbf k$ onto the basis at $R\mathbf k$. Summing Eq.~\eqref{wcov} over the ions, which $g$ permutes, we obtain
\begin{equation}\label{hcov}
H_{R\mathbf k}(R\mathbf q,R\mathbf q')=e^{-iR(\mathbf q-\mathbf q')\cdot\mathbf t}\,H_{\mathbf k}(\mathbf q,\mathbf q').
\end{equation}

\textbf{Student.} Next you will say that the eigenvectors at $R\mathbf k$ are the rotated ones. For degenerate bands a diagonalisation can return any mixture of them.

\textbf{Lecturer.} So we work with the density matrix $P_{\mathbf k}=2f(H_{\mathbf k})$, where the 2 counts spin. By the third premise degenerate states are equally occupied, and their mixing drops out. Equation~\eqref{hcov} says $H_{R\mathbf k}=UH_{\mathbf k}U^\dagger$, where the unitary matrix $U$ has the nonzero elements $U(R\mathbf q,\mathbf q)=e^{-iR\mathbf q\cdot\mathbf t}$. Since $f(UHU^\dagger)=Uf(H)U^\dagger$,
\begin{equation}\label{pcov}
P_{R\mathbf k}(R\mathbf q,R\mathbf q')=e^{-iR(\mathbf q-\mathbf q')\cdot\mathbf t}\,P_{\mathbf k}(\mathbf q,\mathbf q').
\end{equation}
The eigenvalues and $\operatorname{tr}P_{\mathbf k}$ agree at $\mathbf k$ and $R\mathbf k$. Your plain weighted sum is thus right for the electron count and the band energy.

The density is different. With plane waves normalised in the cell, the point $\mathbf k$ contributes
\begin{equation}
\rho_{\mathbf k}(\mathbf G)=\frac1\Omega\sum_{\mathbf q}P_{\mathbf k}(\mathbf q+\mathbf G,\mathbf q),
\end{equation}
where $P_{\mathbf k}$ is zero outside the basis. Equation~\eqref{pcov} gives $\rho_{R\mathbf k}(R\mathbf G)=e^{-iR\mathbf G\cdot\mathbf t}\rho_{\mathbf k}(\mathbf G)$. Replace $\mathbf k$ by $R^{-1}\mathbf k$ and move the phase to the other side:
\begin{equation}\label{rcov}
\rho_{R^{-1}\mathbf k}(\mathbf G)=e^{iR\mathbf G\cdot\mathbf t}\rho_{\mathbf k}(R\mathbf G)=(T_g\rho_{\mathbf k})(\mathbf G).
\end{equation}

\textbf{Student.} Forces cannot go the same way. To get a force you displace an ion, and that destroys the symmetry you are using.

\textbf{Lecturer.} The derivative is evaluated at the undisplaced structure. At self-consistency the energy, with the entropy term if occupations are fractional, is stationary with respect to the $P_{\mathbf k}$ at fixed electron number. The plane waves do not depend on the ion positions. By the Hellmann--Feynman theorem the force is then minus the explicit derivative at fixed $P_{\mathbf k}$, and that $P_{\mathbf k}$ belongs to the symmetric crystal. Leaving $E_{\mathrm{rest}}$ aside for now, the point $\mathbf k$ contributes
\begin{equation}\label{force}
\mathbf F_I^{\mathbf k}=-\frac{\partial\operatorname{tr}(P_{\mathbf k}W_I)}{\partial\boldsymbol\tau_I}=\sum_{\mathbf q\mathbf q'}i(\mathbf q-\mathbf q')\,P_{\mathbf k}(\mathbf q',\mathbf q)\,W_I(\mathbf q,\mathbf q').
\end{equation}
Write this for the ion $g(I)$ at $R\mathbf k$, with summation variables $R\mathbf q$ and $R\mathbf q'$. The phases from Eqs.~\eqref{wcov} and \eqref{pcov} cancel, because $P$ has its arguments in the opposite order. The prefactor becomes $iR(\mathbf q-\mathbf q')$. Hence $\mathbf F^{R\mathbf k}_{g(I)}=R\mathbf F^{\mathbf k}_I$, or
\begin{equation}\label{fcov}
\mathbf F_I^{R^{-1}\mathbf k}=R^{-1}\mathbf F^{\mathbf k}_{g(I)}\equiv(T_g\mathbf F^{\mathbf k})_I .
\end{equation}
The translation has survived in the permutation of the ions.

\textbf{Student.} Under strain the plane waves do change, so that argument needs more.

\textbf{Lecturer.} Take a symmetric strain $\mathbf r\to(1+\eta)\mathbf r$ and define the stress at a fixed set of Miller indices. The strained plane waves stay orthonormal, so stationarity again lets us hold $P_{\mathbf k}$ fixed. Each wave vector becomes $\mathbf q_\eta=(1+\eta)^{-1}\mathbf q$, the products $\mathbf q\cdot\boldsymbol\tau_I$ stay as they are, and the volume gains the factor $\det(1+\eta)$. The kinetic and nonlocal energy of the point $\mathbf k$ is
\begin{equation}\label{strain}
\begin{aligned}
\mathcal E_{\mathbf k}(\eta)={}&\sum_{\mathbf q}P_{\mathbf k}(\mathbf q,\mathbf q)\frac{\hbar^2q_\eta^2}{2m_e}\\
&+\sum_{I\mathbf q\mathbf q'}P_{\mathbf k}(\mathbf q',\mathbf q)\,\frac{w_I(\mathbf q_\eta,\mathbf q'_\eta)\,e^{-i(\mathbf q-\mathbf q')\cdot\boldsymbol\tau_I}}{\Omega\det(1+\eta)}.
\end{aligned}
\end{equation}
Its term of first order, $\Omega\operatorname{tr}(\sigma^{\mathbf k}\eta)$, defines the symmetric tensor $\sigma^{\mathbf k}$, positive in tension.

Now apply the strain $R\eta R^T$ at $R\mathbf k$. We have $(1+R\eta R^T)^{-1}R\mathbf q=R\mathbf q_\eta$, the determinant is the same, $w_I$ is spherical, and the phases cancel as they did for the force. Thus $\mathcal E_{R\mathbf k}(R\eta R^T)=\mathcal E_{\mathbf k}(\eta)$ for every $\eta$. Comparing first orders gives $R^T\sigma^{R\mathbf k}R=\sigma^{\mathbf k}$, or
\begin{equation}\label{scov}
\sigma^{R^{-1}\mathbf k}=R^T\sigma^{\mathbf k}R\equiv T_g\sigma^{\mathbf k}.
\end{equation}
Equations~\eqref{rcov}, \eqref{fcov} and \eqref{scov} share one form, $X_{R^{-1}\mathbf k}=T_gX_{\mathbf k}$.

\textbf{Student.} Then you will sum over all operations. But a point on a mirror plane is its own image, and you will count it twice.

\textbf{Lecturer.} Its weight is smaller by the same factor. By the fourth premise the mesh splits into stars, the sets of points that the rotations carry into one another. Choose one $\mathbf k$ from each star, let $s_{\mathbf k}$ be the size of its star, and define
\begin{equation}
X^{\mathrm{irr}}=\sum_{\mathbf k\in\mathrm{irr}}\omega_{\mathbf k}X_{\mathbf k},\qquad \omega_{\mathbf k}=\frac{s_{\mathbf k}}{N_k}.
\end{equation}
Points that differ by a reciprocal lattice vector have the same set of $\mathbf q$, hence the same $X_{\mathbf k}$, and count as one. The operations that leave $\mathbf k$ fixed form a subgroup, and those that produce a given member of the star form one of its cosets. By the orbit--stabiliser theorem, $R^{-1}\mathbf k$ visits each member $N_g/s_{\mathbf k}$ times as $g$ runs over the group. Therefore
\begin{equation}\label{count}
\frac1{N_k}\sum_{\mathbf k}X_{\mathbf k}=\sum_{\mathbf k\in\mathrm{irr}}\frac{s_{\mathbf k}}{N_kN_g}\sum_gX_{R^{-1}\mathbf k}=\frac1{N_g}\sum_gT_gX^{\mathrm{irr}}\equiv\Pi X^{\mathrm{irr}}.
\end{equation}
The second step uses that $T_g$ is linear and independent of $\mathbf k$. Written out, the full-zone results are
\begin{equation}\label{main}
\begin{aligned}
n(\mathbf G)&=\frac1{N_g}\sum_gn^{\mathrm{irr}}(R\mathbf G)\,e^{iR\mathbf G\cdot\mathbf t},\\
\mathbf F_I&=\frac1{N_g}\sum_gR^{-1}\mathbf F^{\mathrm{irr}}_{g(I)},\\
\sigma&=\frac1{N_g}\sum_gR\,\sigma^{\mathrm{irr}}R^T .
\end{aligned}
\end{equation}
In the last line I relabelled $g\to g^{-1}$, which exchanges $R$ and $R^T$ and leaves the sum unchanged.

\textbf{Student.} You have not closed the induction, and you still owe me $E_{\mathrm{rest}}$.

\textbf{Lecturer.} Both follow from the group law. Applying the definitions twice gives $T_hT_g=T_{gh}$ for all three quantities; for a function, $(T_hT_g\phi)(\mathbf r)=(T_g\phi)(h\mathbf r)=\phi(gh\mathbf r)$. As $g$ runs over the group, so does $gh$. Hence
\begin{equation}
T_h\Pi=\Pi,\qquad \Pi^2=\Pi .
\end{equation}
So $\Pi$ is a projector onto the invariant quantities, and the output density is invariant. The next potential is the functional derivative of $E_{\mathrm{rest}}$ at that density, and by the fifth premise it is invariant too. That closes the induction.

For the forces and stress from $E_{\mathrm{rest}}$, displace the ions by $\mathbf d_I$ and strain the crystal by $\eta$. Moving this configuration rigidly by $g$ gives the same crystal with the same invariant density, with ion $g(I)$ displaced by $R\mathbf d_I$ and with strain $R\eta R^T$. The two energies are equal. Their first orders give $\mathbf F^{\mathrm{rest}}_{g(I)}=R\mathbf F^{\mathrm{rest}}_I$ and $\sigma^{\mathrm{rest}}=R\sigma^{\mathrm{rest}}R^T$. Thus $\Pi$ leaves these terms unchanged, and you may add them before or after projecting. Under the five premises, Eq.~\eqref{main} holds for the total forces and stress.

\textbf{Student.} Then I could build those terms from $n^{\mathrm{irr}}$ and project once at the very end.

\textbf{Lecturer.} No: that argument used the invariant density. Take the Hartree energy,
\begin{equation}
E_H[n]=\frac{\Omega e^2}{2\epsilon_0}\sum_{\mathbf G\ne0}\frac{|n(\mathbf G)|^2}{G^2},
\end{equation}
which is a squared norm. By Eq.~\eqref{four}, $T_g$ permutes components with equal $G$ and multiplies them by phases, so it is unitary in this norm. Its adjoint is $T_{g^{-1}}$, which makes $\Pi$ an orthogonal projector. The theorem of Pythagoras gives
\begin{equation}
E_H[n^{\mathrm{irr}}]=E_H[n]+E_H[n^{\mathrm{irr}}-n].
\end{equation}
Your Hartree energy would be too high unless $n^{\mathrm{irr}}$ were already invariant. Project the density first.

\textbf{Student.} Show me a case in which the translations matter.

\textbf{Lecturer.} Take rutile TiO$_2$, space group 136, with tetragonal axes $a,a,c$. In reduced coordinates, put Ti at $(0,0,0)$ and $(\frac12,\frac12,\frac12)$, and the oxygen ions $j=0,1,2,3$ at
\begin{equation}
(u,u,0),\quad(\tfrac12-u,\tfrac12+u,\tfrac12),\quad(-u,-u,0),\quad(\tfrac12+u,\tfrac12-u,\tfrac12).
\end{equation}
Let $C(x,y,z)=(-y,x,z)$ and $\mathbf t_0=(a,a,c)/2$. The screw operation $A=\{C|\mathbf t_0\}$ exchanges the Ti ions and sends oxygen $j$ to $j+1$ modulo 4. The mirror $M$ exchanges $x$ and $y$, the mirror $Z$ reverses $z$, and both fix oxygen 0. The $N_g=16$ operations are $A^jM^\mu Z^\nu$ with $\mu,\nu=0,1$. They have $\mathbf t=\mathbf t_0$ for odd $j$ and $\mathbf t=0$ for even $j$.

For the density, take $\mathbf G$ with Miller indices $(h,0,l)$. The operation $A^3M$ reverses $y$, so it fixes this $\mathbf G$ and supplies the phase $(-1)^{h+l}$. Invariance then forces $n(h,0,l)=0$ for odd $h+l$.

For the forces, $A^2Z$ is the inversion and fixes each Ti ion, so the Ti forces vanish. For oxygen 0 we have $g(0)=j$ and $R^{-1}=Z^\nu M^\mu C^{-j}$. The average over $\mu$ and $\nu$ is $(1+Z)(1+M)/4=\mathbf e_0\mathbf e_0^T$, with $\mathbf e_0=(1,1,0)/\sqrt2$. Writing $\mathbf e_j=C^j\mathbf e_0$, we find
\begin{equation}\label{oxy}
\mathbf F_j=F\mathbf e_j,\qquad F=\frac14\sum_{j=0}^3\mathbf e_j\cdot\mathbf F_j^{\mathrm{irr}},\qquad \frac{dE}{du}=-4\sqrt2\,aF .
\end{equation}
The last relation uses $d\boldsymbol\tau_j/du=\sqrt2\,a\,\mathbf e_j$. One force amplitude remains, conjugate to the one free parameter.

For the stress, $Z$ reverses $\sigma_{xz}$ and $\sigma_{yz}$, while $C$ reverses $\sigma_{xy}$ and exchanges $\sigma_{xx}$ with $\sigma_{yy}$. The projection removes the shear components, averages $xx$ with $yy$, and keeps $zz$.

\textbf{Student.} I would like to see that against a sum over the whole mesh.

\textbf{Lecturer.} Use $a=4.59308$~\AA{} and $c=2.95889$~\AA{} (compiled values, Burdett 1987). Everything else is an assumed model, so the results belong to the model and not to TiO$_2$. Assume $u=0.3$, set $V$ and $E_{\mathrm{rest}}$ to zero, and take constant form factors $w_I=\Omega v_I$, held fixed under strain, with $v_{\mathrm O}=-2$~eV and $v_{\mathrm{Ti}}=-1$~eV. Assume also $E_c=12$~eV and two electrons per cell. To first order $q_\eta^2=q^2-2\mathbf q\cdot\eta\mathbf q$ and $\det(1+\eta)=1+\operatorname{tr}\eta$, so Eq.~\eqref{strain} gives
\begin{equation}
\sigma^{\mathbf k}_{\alpha\beta}=-\frac1\Omega\Big[\frac{\hbar^2}{m_e}\sum_{\mathbf q}P_{\mathbf k}(\mathbf q,\mathbf q)\,q_\alpha q_\beta+\delta_{\alpha\beta}\sum_I\operatorname{tr}(P_{\mathbf k}W_I)\Big].
\end{equation}
The mesh is the eight points $(\pm\frac14,\pm\frac14,\pm\frac14)$ in reciprocal-lattice units. They form one star, represented by $(\frac14,\frac14,\frac14)$ with weight 1. There the sphere holds five plane waves, with $\mathbf G=(0,0,0)$, $(-1,0,0)$, $(0,-1,0)$, $(-1,-1,0)$ and $(0,0,-1)$. The two lowest eigenvalues are $-9.95$~eV and $-7.33$~eV, and $f$ is a step between them.

\textbf{Student.} Are five plane waves a fair test?

\textbf{Lecturer.} The derivation used the shape of the cutoff and not its size, so Eq.~\eqref{main} has to hold here as well. These are the values before and after projection.

\begin{center}
\begin{tabular}{lrr}
\hline
Quantity & Irreducible sum & Projected\\
\hline
$\Omega n(1,0,0)$ & $0.1650$ & $0$\\
$\Omega n(1,1,0)$ & $0.8015$ & $0.4049$\\
$\Omega n(1,-1,0)$ & $0.0082$ & $0.4049$\\
$\Omega n(1,1,-1)$ & $-0.3890$ & $-0.0972$\\
$\Omega n(1,-1,1)$ & $0$ & $0.0972$\\
$\mathbf e_0\cdot\mathbf F_0$ (eV/\AA) & $1.010$ & $1.305$\\
$\mathbf e_1\cdot\mathbf F_1$ (eV/\AA) & $1.599$ & $1.305$\\
$F_{0,z}$ (eV/\AA) & $1.178$ & $0$\\
$\sigma_{xx}$ (GPa) & $62.60$ & $62.60$\\
$\sigma_{zz}$ (GPa) & $54.48$ & $54.48$\\
$\sigma_{xy}$ (GPa) & $-14.60$ & $0$\\
$\sigma_{xz}$ (GPa) & $4.78$ & $0$\\
\hline
\end{tabular}
\end{center}

Diagonalising at all eight points separately and averaging reproduces the last column. The irreducible sum contains a forbidden density component, a force along $z$ and shear stresses, and the projection removes them. The component $(1,-1,1)$ starts at zero because no two of the five plane waves differ by that vector. Four operations fill it from $\pm(1,1,-1)$, each with $\mathbf t=\mathbf t_0$ and phase $-1$, so dropping the translations would give it the wrong sign.

Finally, Eq.~\eqref{oxy} turns the projected force into $dE/du=-33.90$~eV. A central difference in $u$ of the model's energy, which is twice the lowest eigenvalue, gives $-33.90$~eV.